# Zero-point gap renormalization in GW: mode sums and one special displacement: a program that tests the result

```python
"""
Result under test: the zero-point renormalization (ZPR) of a quasiparticle gap,
    ZPR = (1/2) sum_modes sigma^2 d2E/dx2,   sigma^2 = hbar/(2 omega),
obtained from finite differences along normal modes, equals the quadratic energy
of ONE displacement x = sign * sigma, with suitably chosen signs, up to a remainder
that falls with cell size.

Model: ring of n_cells cells, each with site A (even index) and site B (odd index),
one electron per site. u = displacements along the chain (angstrom).
Hopping and site energies depend exponentially on bond stretch. Repulsion acts
on-site and between neighbours. Each geometry: restricted Hartree-Fock, then
diagonal G0W0 with RPA screening. Energies in eV, lengths in angstrom, masses in u.
"""
import numpy as np
from scipy import constants as const

HBAR2 = const.hbar**2 / (const.atomic_mass * 1e-20) / const.e   # eV u angstrom^2
HARTREE = const.physical_constants["Hartree energy in eV"][0]
SITE_ENERGY = (-1.5, 1.5)      # eV, sites A and B
FIELD = (-1.0, 0.5)            # eV, strength of bond-dependent site energy
HOP, DECAY = 1.5, 1.5          # eV, 1/angstrom
U_SITE, V_NEXT = 3.0, 1.0      # eV
MASS = (40.0, 20.0)            # u
SPRING, PIN = 8.0, 2.0         # eV/angstrom^2
STEP = 0.02                    # finite-difference step in units of sigma


def by_site(pair, length):
    return np.where(np.arange(length) % 2 == 0, pair[0], pair[1]).astype(float)


def interaction(length):
    eye = np.eye(length)
    return U_SITE * eye + V_NEXT * (np.roll(eye, 1, 0) + np.roll(eye, -1, 0))


def one_body(u):
    length = len(u)
    stretch = np.exp(-DECAY * (np.roll(u, -1) - u))
    field = by_site(FIELD, length) * (stretch + np.roll(stretch, 1) - 2.0)
    h = np.diag(by_site(SITE_ENERGY, length) + field)
    i = np.arange(length)
    j = (i + 1) % length
    h[i, j] = -HOP * stretch
    h[j, i] = -HOP * stretch
    return h


def hartree_fock(u, start=None):
    length = len(u)
    n_occ = length // 2
    h, v = one_body(u), interaction(length)
    if start is None:
        c = np.linalg.eigh(h)[1][:, :n_occ]
        density = 2.0 * c @ c.T
    else:
        density = start
    for _ in range(400):
        fock = h + np.diag(v @ (np.diag(density) - 1.0)) - 0.5 * v * density
        energy, orbital = np.linalg.eigh(fock)
        occ = orbital[:, :n_occ]
        new = 2.0 * occ @ occ.T
        change = np.abs(new - density).max()
        density = new
        if change < 1e-12:
            return energy, orbital, density
    raise RuntimeError("Hartree-Fock iteration did not converge")


def pair_densities(energy, orbital):
    length = len(energy)
    n_occ = length // 2
    rho = orbital[:, :n_occ, None] * orbital[:, None, n_occ:]
    gaps = energy[None, n_occ:] - energy[:n_occ, None]
    return rho.reshape(length, -1), gaps.ravel()


def rpa_modes(energy, orbital):
    """RPA excitation energies and the site potentials of their densities."""
    v = interaction(len(energy))
    rho, gaps = pair_densities(energy, orbital)
    scaled = rho * np.sqrt(gaps)
    matrix = 4.0 * scaled.T @ (v @ scaled)
    matrix[np.diag_indices_from(matrix)] += gaps**2
    omega2, vec = np.linalg.eigh(matrix)
    omega = np.sqrt(omega2)
    return omega, v @ ((scaled @ vec) / np.sqrt(omega))


def sigma_terms(state, energy, orbital, omega, potential):
    length = len(energy)
    strength = 2.0 * ((orbital * orbital[:, [state]]).T @ potential)**2
    side = np.where(np.arange(length) < length // 2, 1.0, -1.0)
    pole = energy[:, None] - side[:, None] * omega[None, :]
    return strength, pole


def edges(u, start=None):
    """Array: HF valence, HF conduction, GW valence, GW conduction edge."""
    energy, orbital, _ = hartree_fock(u, start)
    omega, potential = rpa_modes(energy, orbital)
    n_occ = len(u) // 2
    result = [energy[n_occ - 1], energy[n_occ]]
    for state in (n_occ - 1, n_occ):
        strength, pole = sigma_terms(state, energy, orbital, omega, potential)
        e = energy[state]
        for _ in range(50):
            inv = 1.0 / (e - pole)
            part = strength * inv
            residual = e - energy[state] - part.sum()
            shift = residual / (1.0 + (part * inv).sum())
            e -= shift
            if abs(shift) < 1e-13:
                break
        assert abs(shift) < 1e-11
        result.append(e)
    return np.array(result)


def gap(values):
    return values[3] - values[2]


def normal_modes(n_cells):
    """List of (q index, branch, u for x = sigma, hbar*omega, unit vector)."""
    length = 2 * n_cells
    site = np.arange(length)
    modes = []
    for n in range(n_cells // 2 + 1):
        q = np.pi * n / n_cells
        off = -2.0 * SPRING * np.cos(q) / np.sqrt(MASS[0] * MASS[1])
        diag = [(PIN + 2.0 * SPRING) / m for m in MASS]
        w2, pol = np.linalg.eigh(np.array([[diag[0], off], [off, diag[1]]]))
        # smooth gauge along q: in-phase and out-of-phase polarization
        pol[:, 0] *= np.sign(pol[0, 0] + pol[1, 0])
        pol[:, 1] *= np.sign(pol[0, 1] - pol[1, 1])
        for branch in (0, 1):
            quantum = np.sqrt(HBAR2 * w2[branch])
            sigma = np.sqrt(HBAR2 / (2.0 * quantum))
            for wave in (np.cos(q * site), np.sin(q * site)):
                vec = by_site(pol[:, branch], length) * wave
                norm = np.linalg.norm(vec)
                if norm > 1e-6:
                    vec = vec / norm
                    u = sigma * vec / np.sqrt(by_site(MASS, length))
                    modes.append((n, branch, u, quantum, vec))
    assert len(modes) == length
    return modes


def rudin_shapiro(n):
    return (-1) ** bin(n & (n >> 1)).count("1")


def special(modes, alternate=True, spread=True):
    total = np.zeros_like(modes[0][2])
    for n, branch, u, _, _ in modes:
        sign = rudin_shapiro(n) if spread else 1
        if alternate and branch == 1:
            sign *= (-1) ** n
        total = total + sign * u
    return total


def quadratic(u, rest, start, step=STEP):
    """Quadratic energy of displacement u from a small central difference."""
    plus, minus = edges(step * u, start), edges(-step * u, start)
    return (plus + minus - 2.0 * rest) / (2.0 * step**2)


def reduced_sum(modes, rest, start):
    """Mode sum using one wave per (q, branch); returns total and q=0 part."""
    total, gamma = np.zeros(4), np.zeros(4)
    for n in sorted({m[0] for m in modes}):
        for branch in (0, 1):
            group = [m[2] for m in modes if m[0] == n and m[1] == branch]
            term = (edges(STEP * group[0], start) - rest) / STEP**2
            total += len(group) * term
            if n == 0:
                gamma += term
    return total, gamma


print("site energies A, B (eV):", *SITE_ENERGY)
print("bond-dependent field A, B (eV):", *FIELD)
print(f"hopping {HOP} eV, decay {DECAY} 1/angstrom")
print(f"repulsion on-site {U_SITE} eV, neighbour {V_NEXT} eV")
print("masses A, B (u):", *MASS)
print(f"spring {SPRING}, pinning {PIN} eV/angstrom^2")
print(f"difference step {STEP} sigma")

# ---- small cell: several ingredients tested by separate routes ----
small = 8
length = 2 * small
modes = normal_modes(small)
energy, orbital, start = hartree_fock(np.zeros(length))
rest = edges(np.zeros(length), start)
n_occ = small

# band edges sit on one sublattice and are nondegenerate
weight_a = (orbital[::2, n_occ - 1]**2).sum()
weight_b = (orbital[1::2, n_occ]**2).sum()
assert abs(weight_a - 1) < 1e-9 and abs(weight_b - 1) < 1e-9
assert energy[n_occ - 1] - energy[n_occ - 2] > 1e-3
assert energy[n_occ + 1] - energy[n_occ] > 1e-3

# self-energy: pole sum against integration along the imaginary axis
omega, potential = rpa_modes(energy, orbital)
middle = 0.5 * (energy[n_occ - 1] + energy[n_occ])
strength, pole = sigma_terms(n_occ - 1, energy, orbital, omega, potential)
sigma_pole = (strength / (middle - pole)).sum()
rho, gaps = pair_densities(energy, orbital)
v = interaction(length)
products = orbital * orbital[:, [n_occ - 1]]
nodes, weights = np.polynomial.legendre.leggauss(100)
sigma_axis = 0.0
for x, w in zip(nodes, weights):
    freq = 3.0 * (1 + x) / (1 - x)
    jac = 6.0 / (1 - x)**2
    chi = -(rho * (4.0 * gaps / (gaps**2 + freq**2))) @ rho.T
    w_c = np.linalg.solve(np.eye(length) - v @ chi, v) - v
    elements = np.einsum("im,ij,jm->m", products, w_c, products)
    d = middle - energy
    sigma_axis -= w * jac * (elements * d / (d**2 + freq**2)).sum() / np.pi
print(f"self-energy at mid-gap, pole sum (eV): {sigma_pole:.8f}")
print(f"self-energy at mid-gap, axis integral (eV): {sigma_axis:.8f}")
assert abs(sigma_pole - sigma_axis) < 1e-7

# normal modes against the full dynamical matrix built from the springs
eye = np.eye(length)
force = (PIN + 2 * SPRING) * eye - SPRING * (np.roll(eye, 1, 0) + np.roll(eye, -1, 0))
root_mass = np.sqrt(by_site(MASS, length))
dynamical = force / np.outer(root_mass, root_mass)
basis = np.array([m[4] for m in modes])
freq2 = np.array([m[3]**2 / HBAR2 for m in modes])
assert np.abs(basis @ basis.T - eye).max() < 1e-10
assert np.abs(basis @ dynamical @ basis.T - np.diag(freq2)).max() < 1e-10
quanta = [m[3] for m in modes]
print(f"phonon energies, lowest and highest (eV): {min(quanta):.5f} {max(quanta):.5f}")

# zero-point variance from a grid ground state of one oscillator
quantum = modes[0][3]
variance = HBAR2 / (2 * quantum)
grid = np.linspace(-8, 8, 401) * np.sqrt(variance)
dx = grid[1] - grid[0]
ham = np.diag(HBAR2 / dx**2 + 0.5 * quantum**2 / HBAR2 * grid**2)
ham -= HBAR2 / (2 * dx**2) * (np.eye(401, k=1) + np.eye(401, k=-1))
ground = np.linalg.eigh(ham)[1][:, 0]
assert abs((ground**2 * grid**2).sum() / variance - 1) < 1e-3
rms = np.sqrt(sum(m[2]**2 for m in modes))
print(f"rms displacement A, B (angstrom): {rms[0]:.5f} {rms[1]:.5f}")

# full mode-by-mode finite differences, including the odd part
full_sum, odd = np.zeros(4), 0.0
for m in modes:
    plus, minus = edges(STEP * m[2], start), edges(-STEP * m[2], start)
    full_sum += (plus + minus - 2 * rest) / (2 * STEP**2)
    odd = max(odd, np.abs(plus - minus).max() / (2 * STEP))
assert odd < 1e-7
reduced, _ = reduced_sum(modes, rest, start)
assert np.abs(full_sum - reduced).max() < 1e-6
print(f"8 cells: gap ZPR, all modes (eV): {gap(full_sum):.6f}")
print(f"8 cells: gap ZPR, symmetry-reduced (eV): {gap(reduced):.6f}")
print(f"8 cells: largest linear term (eV): {odd:.1e}")

# remainder of the special displacement from separate mixed derivatives
predicted_alt, predicted_equal = 0.0, 0.0
for n in range(small // 2 + 1):
    first = [m[2] for m in modes if m[0] == n and m[1] == 0]
    second = [m[2] for m in modes if m[0] == n and m[1] == 1]
    same = edges(STEP * (first[0] + second[0]), start)
    opposite = edges(STEP * (first[0] - second[0]), start)
    mixed = len(first) * gap(same - opposite) / (2 * STEP**2)
    predicted_alt += (-1) ** n * mixed
    predicted_equal += mixed
found_alt = gap(quadratic(special(modes), rest, start) - full_sum)
found_equal = gap(quadratic(special(modes, alternate=False), rest, start) - full_sum)
print(f"8 cells: remainder, alternating, direct (eV): {found_alt:.6f}")
print(f"8 cells: remainder, alternating, mixed deriv. (eV): {predicted_alt:.6f}")
print(f"8 cells: remainder, equal signs, direct (eV): {found_equal:.6f}")
print(f"8 cells: remainder, equal signs, mixed deriv. (eV): {predicted_equal:.6f}")
assert abs(found_alt - predicted_alt) < 3e-5
assert abs(found_equal - predicted_equal) < 3e-5

# random Gaussian sampling with opposite pairs, small and full amplitude
rng = np.random.default_rng(7)
patterns = np.array([m[2] for m in modes])
n_pairs = 120
sample_small, sample_full = [], []
for _ in range(n_pairs):
    u = rng.standard_normal(length) @ patterns
    sample_small.append(gap(quadratic(u, rest, start)))
    sample_full.append(gap(quadratic(u, rest, start, step=1.0)))
mean_small, mean_full = np.mean(sample_small), np.mean(sample_full)
err_small = np.std(sample_small, ddof=1) / np.sqrt(n_pairs)
err_full = np.std(sample_full, ddof=1) / np.sqrt(n_pairs)
print(f"8 cells: number of random pairs: {n_pairs}")
print(f"8 cells: sampled quadratic ZPR (eV): {mean_small:.5f} +- {err_small:.5f}")
print(f"8 cells: sampled full-amplitude ZPR (eV): {mean_full:.5f} +- {err_full:.5f}")
assert abs(mean_small - gap(full_sum)) < 4 * err_small

# ---- growth of the cell ----
print("cells | gap ZPR | its q=0 part | remainder alternating | equal (eV)")
remainder = {}
for n_cells in (8, 12, 16, 24):
    modes = normal_modes(n_cells)
    zero = np.zeros(2 * n_cells)
    start = hartree_fock(zero)[2]
    rest = edges(zero, start)
    total, gamma = reduced_sum(modes, rest, start)
    chosen = special(modes)
    one_shot = quadratic(chosen, rest, start)
    equal = quadratic(special(modes, alternate=False), rest, start)
    remainder[n_cells] = (gap(one_shot - total), gap(equal - total))
    print(f"{n_cells:3d} {gap(total):10.6f} {gap(gamma):10.6f} "
          f"{remainder[n_cells][0]:10.6f} {remainder[n_cells][1]:10.6f}")

print(f"24 cells: gap at rest, HF and GW (eV): {rest[1]-rest[0]:.5f} {gap(rest):.5f}")
print(f"24 cells: GW edge ZPR, valence, conduction (eV): {total[2]:.6f} {total[3]:.6f}")
print(f"24 cells: gap ZPR in HF (eV): {total[1]-total[0]:.6f}")
print(f"24 cells: gap ZPR in GW, mode sum (eV): {gap(total):.6f}")
print(f"24 cells: the same in hartree: {gap(total)/HARTREE:.4e}")
print(f"24 cells: gap ZPR in GW, special, quadratic (eV): {gap(one_shot):.6f}")
full_plus = gap(edges(chosen, start) - rest)
full_minus = gap(edges(-chosen, start) - rest)
print(f"24 cells: special, full amplitude, + (eV): {full_plus:.6f}")
print(f"24 cells: special, full amplitude, - (eV): {full_minus:.6f}")
print(f"24 cells: mean of + and - (eV): {(full_plus+full_minus)/2:.6f}")
peak = np.abs(chosen).max()
peak_equal = np.abs(special(modes, alternate=False, spread=False)).max()
print(f"24 cells: largest displacement, special (angstrom): {peak:.4f}")
print(f"24 cells: largest displacement, all signs + (angstrom): {peak_equal:.4f}")

assert abs(remainder[24][0]) < 0.6 * abs(remainder[8][0])
assert abs(remainder[24][0]) < 0.1 * abs(gap(total))
assert abs(remainder[24][1]) > 2.0 * abs(remainder[24][0])
assert peak < peak_equal
print("finished without a failed check")
```

It prints:

```
site energies A, B (eV): -1.5 1.5
bond-dependent field A, B (eV): -1.0 0.5
hopping 1.5 eV, decay 1.5 1/angstrom
repulsion on-site 3.0 eV, neighbour 1.0 eV
masses A, B (u): 40.0 20.0
spring 8.0, pinning 2.0 eV/angstrom^2
difference step 0.02 sigma
self-energy at mid-gap, pole sum (eV): 0.08333933
self-energy at mid-gap, axis integral (eV): 0.08333933
phonon energies, lowest and highest (eV): 0.01664 0.07326
rms displacement A, B (angstrom): 0.04031 0.04646
8 cells: gap ZPR, all modes (eV): -0.028525
8 cells: gap ZPR, symmetry-reduced (eV): -0.028525
8 cells: largest linear term (eV): 2.0e-13
8 cells: remainder, alternating, direct (eV): -0.001679
8 cells: remainder, alternating, mixed deriv. (eV): -0.001679
8 cells: remainder, equal signs, direct (eV): 0.005576
8 cells: remainder, equal signs, mixed deriv. (eV): 0.005576
8 cells: number of random pairs: 120
8 cells: sampled quadratic ZPR (eV): -0.02742 +- 0.00157
8 cells: sampled full-amplitude ZPR (eV): -0.02739 +- 0.00154
cells | gap ZPR | its q=0 part | remainder alternating | equal (eV)
  8  -0.028525   0.006288  -0.001679   0.005576
 12  -0.034129   0.004194  -0.001187   0.006171
 16  -0.036942   0.003145  -0.000882   0.006460
 24  -0.039756   0.002097  -0.000575   0.006746
24 cells: gap at rest, HF and GW (eV): 3.65494 3.42663
24 cells: GW edge ZPR, valence, conduction (eV): 0.026549 -0.013207
24 cells: gap ZPR in HF (eV): -0.037179
24 cells: gap ZPR in GW, mode sum (eV): -0.039756
24 cells: the same in hartree: -1.4610e-03
24 cells: gap ZPR in GW, special, quadratic (eV): -0.040332
24 cells: special, full amplitude, + (eV): -0.039335
24 cells: special, full amplitude, - (eV): -0.040802
24 cells: mean of + and - (eV): -0.040068
24 cells: largest displacement, special (angstrom): 0.1009
24 cells: largest displacement, all signs + (angstrom): 0.1790
finished without a failed check
```
